# Strong-inversion surface potential of p-type 4H-SiC: verification in Python

```python
"""Strong inversion of p-type 4H-SiC.

Result under test: psi_s = 2 (k_B T/q) ln(N_A/n_i), where
psi_s = band bending from bulk to surface at which the surface electron
density equals the bulk hole density, N_A = ionized acceptor density,
n_i = intrinsic density. SI units inside; energies in eV where named so.
Band masses, permittivity, acceptor level, gap slope, lifetime and
breakdown field are rough typical values.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
T = 300.0
NA = 1e17 * 1e6
ni = 1e-8 * 1e6
VT = kB * T / q
eps_r = 10.0
eps = eps_r * const.epsilon_0
valleys = 3
m_inplane_1, m_inplane_2, m_normal = 0.58, 0.31, 0.33
m_electron = (m_inplane_1 * m_inplane_2 * m_normal) ** (1 / 3)
m_hole = 1.0


def effective_density(mass, count, temp):
    return 2 * count * (mass * m0 * kB * temp / (2 * np.pi * hbar**2)) ** 1.5


def carrier_density(eta, mass, count, temp):
    """Integral of band density of states times Fermi-Dirac occupation."""
    prefactor = count / (2 * np.pi**2) * (2 * mass * m0 * kB * temp / hbar**2) ** 1.5
    integral = quad(lambda t: 2 * t**2 / (1 + np.exp(t**2 - eta)),
                    0, 8, epsabs=1e-15, epsrel=1e-11)[0]
    return prefactor * integral


def bending_from_bands(temp, gap_eV):
    """Bending for surface electrons = bulk holes = N_A, from band integrals."""
    eta_e = brentq(lambda x: np.log(carrier_density(x, m_electron, valleys, temp) / NA),
                   -15, 0, xtol=1e-12)
    eta_h = brentq(lambda x: np.log(carrier_density(x, m_hole, 1, temp) / NA),
                   -15, 0, xtol=1e-12)
    return gap_eV + kB * temp / q * (eta_e + eta_h)


# Main result against Fermi-Dirac band integrals
phiF = VT * np.log(NA / ni)
psi = 2 * phiF
Nc = effective_density(m_electron, valleys, T)
Nv = effective_density(m_hole, 1, T)
gap = VT * np.log(Nc * Nv / ni**2)
psi_bands = bending_from_bands(T, gap)
degeneracy_shift = VT * NA * (1 / Nc + 1 / Nv) / np.sqrt(8)
assert abs(psi_bands - psi) < 2e-4
assert abs((psi_bands - psi) / degeneracy_shift - 1) < 0.01
assert abs(psi - 2.98) < 0.005

# Bulk neutrality, with enough digits to see the minority carriers
mp.mp.dps = 90
NA_mp, ni_mp = mp.mpf(10) ** 23, mp.mpf(10) ** -2
p_bulk = (NA_mp + mp.sqrt(NA_mp**2 + 4 * ni_mp**2)) / 2
excess = p_bulk / NA_mp - 1
assert abs(excess / (ni_mp / NA_mp) ** 2 - 1) < mp.mpf("1e-20")
n_bulk = float(ni_mp**2 / p_bulk)

# Poisson equation from bulk to surface with classical Boltzmann carriers,
# length unit = Debye length
debye = np.sqrt(eps * VT / (q * NA))
minority_ratio = (ni / NA) ** 2


def poisson(s, y):
    u, slope, depletion, electrons = y
    acceptor_part = -np.expm1(-u)
    electron_part = minority_ratio * np.exp(u)
    return [slope, acceptor_part + electron_part, acceptor_part, electron_part]


def surface_inverted(s, y):
    return minority_ratio * np.exp(y[0]) - 1


def charges_equal(s, y):
    return y[3] - y[2]


charges_equal.terminal = True
u0 = 1e-4
sol = solve_ivp(poisson, (0, 80), [u0, u0, u0, 0], method="DOP853",
                rtol=1e-10, atol=1e-12, max_step=0.02,
                events=[surface_inverted, charges_equal])
assert sol.success and len(sol.y_events[0]) == 1 and len(sol.y_events[1]) == 1
u_inv, slope_inv, dep_inv, elec_inv = sol.y_events[0][0]
psi_equal = sol.y_events[1][0][0] * VT
field = slope_inv * VT / debye
width = dep_inv * debye
sheet = elec_inv * debye * NA
field_formula = np.sqrt(2 * q * NA * psi / eps)
width_formula = np.sqrt(2 * eps * psi / (q * NA))
sheet_formula = NA * VT / field_formula
extra_formula = VT * np.log(3 * (psi / VT - 1))
assert abs(u_inv * VT - psi) < 1e-5
assert abs(field / field_formula - 1) < 1e-5
# the two simple estimates drop terms of relative order V_T/psi_s
assert abs(width / width_formula - 1) < 0.01
assert abs(sheet / sheet_formula - 1) < 0.01
assert abs(elec_inv / dep_inv / (VT / (2 * psi)) - 1) < 0.02
assert abs(psi_equal - psi - extra_formula) < 2e-3

# Incomplete ionization of a deep acceptor with degeneracy factor 4
EA = 0.20
EF = brentq(lambda e: Nv * np.exp(-e / VT) / NA
            - 1 / (1 + 4 * np.exp((EA - e) / VT)), 0.0, 0.6, xtol=1e-14)
K = Nv / 4 * np.exp(-EA / VT)
p0 = (-K + np.sqrt(K**2 + 4 * K * NA)) / 2
psi_NA = VT * np.log(NA * p0 / ni**2)
psi_p0 = 2 * VT * np.log(p0 / ni)
assert abs(p0 / (Nv * np.exp(-EF / VT)) - 1) < 1e-8
assert abs(psi_NA - (gap - EF + VT * np.log(NA / Nc))) < 1e-8
assert abs(psi_p0 - (gap - EF + VT * np.log(p0 / Nc))) < 1e-8
neutral_surface = 4 * np.exp((EA - EF - psi_NA) / VT)
assert neutral_surface < 1e-20


# Confinement in a triangular well of the surface field
def airy_levels(F, count):
    scale = (hbar**2 * (q * F) ** 2 / (2 * m_normal * m0)) ** (1 / 3) / q
    return -ai_zeros(count)[0] * scale


def classical_sum(F):
    return VT / F * np.sqrt(m_normal * m0 * kB * T / (2 * np.pi * hbar**2))


levels = airy_levels(field, 12)
h = 0.01e-9
z = h * np.arange(1, 4001)
hop = hbar**2 / (2 * m_normal * m0 * h**2) / q
numeric = eigh_tridiagonal(2 * hop + field * z, -hop * np.ones(len(z) - 1),
                           select="i", select_range=(0, 4))[0]
assert np.max(np.abs(numeric / levels[:5] - 1)) < 1e-3
weak = field / 100
weak_sum = np.exp(-airy_levels(weak, 800) / VT).sum()
# a hard wall removes one quarter of a state from the classical sum
assert abs(weak_sum - (classical_sum(weak) - 0.25)) < 0.02
sheet_ratio = classical_sum(field) / np.exp(-levels / VT).sum()
quantum_shift = VT * np.log(sheet_ratio)

# Temperature of use
T_hot, gap_slope = 450.0, -3.3e-4
gap_hot = gap + gap_slope * (T_hot - T)
VT_hot = kB * T_hot / q
ni_hot = ni * (T_hot / T) ** 1.5 * np.exp(gap / (2 * VT) - gap_hot / (2 * VT_hot))
psi_hot = 2 * VT_hot * np.log(NA / ni_hot)
assert abs(psi_hot - bending_from_bands(T_hot, gap_hot)) < 5e-4

# One-band exponent for a hypothetical triangular barrier of full gap height.
# At strong inversion the bending is smaller than the gap, so no valence state
# aligns with a conduction state and this barrier does not exist there.
exponent = 4 * np.sqrt(2 * m_normal * m0 * q) * gap**1.5 / (3 * hbar * field)
barrier = gap / field
action = quad(lambda x: 2 * np.sqrt(2 * m_normal * m0 * q * gap * (1 - x)) / hbar,
              0, 1)[0] * barrier
assert abs(exponent / action - 1) < 1e-6

# Slow filling by midgap thermal generation; n_i/(2 tau) is its largest rate
tau = 1e-6
n_grid, p_grid = np.meshgrid(np.linspace(0, 5, 101), np.linspace(0, 5, 101))
rate = (1 - n_grid * p_grid) / (n_grid + p_grid + 2)
assert abs(rate.max() - 0.5) < 1e-12
fill_years = sheet / (ni * width / (2 * tau)) / const.year
breakdown = 3e8

print(f"Temperature: {T:.0f} K")
print(f"Acceptor density N_A: {NA/1e6:.1e} cm^-3")
print(f"Intrinsic density n_i: {ni/1e6:.1e} cm^-3")
print(f"Thermal voltage: {VT:.6f} V")
print(f"ln(N_A/n_i): {np.log(NA/ni):.4f}")
print(f"Bulk Fermi potential phi_F: {phiF:.4f} V")
print(f"Strong-inversion potential 2 phi_F: {psi:.4f} V")
print(f"Same from Fermi-Dirac band integrals: {psi_bands:.4f} V")
print(f"Bulk electron density: {n_bulk/1e6:.2e} cm^-3")
print(f"Relative hole excess over N_A: {float(excess):.1e}")
print(f"Drop of potential if n_i doubles: {2*VT*np.log(2)*1e3:.1f} mV")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Electron masses in plane (rough): {m_inplane_1}, {m_inplane_2} m_e")
print(f"Electron mass along surface normal (rough): {m_normal} m_e")
print(f"Number of electron valleys: {valleys}")
print(f"Hole density-of-states mass (rough): {m_hole} m_e")
print(f"Conduction-band effective density: {Nc/1e6:.2e} cm^-3")
print(f"Valence-band effective density: {Nv/1e6:.2e} cm^-3")
print(f"Gap implied by n_i and masses: {gap:.3f} eV")
print(f"Surface field in SiC: {field/1e8:.3f} MV/cm")
print(f"Depletion width, Poisson: {width*1e9:.1f} nm")
print(f"Depletion width, simple formula: {width_formula*1e9:.1f} nm")
print(f"Electron sheet density, Poisson: {sheet/1e4:.2e} cm^-2")
print(f"Electron sheet density, simple formula: {sheet_formula/1e4:.2e} cm^-2")
print(f"Electron/depletion charge ratio: {100*elec_inv/dep_inv:.2f} %")
print(f"Potential when the two charges are equal (Boltzmann electrons): {psi_equal:.3f} V")
print(f"Extra bending for equal charges (Boltzmann electrons), Poisson: {(psi_equal-psi)*1e3:.1f} mV")
print(f"Extra bending for equal charges (Boltzmann electrons), formula: {extra_formula*1e3:.1f} mV")
print(f"Degeneracy shift: {(psi_bands-psi)*1e3:+.3f} mV")
print(f"Acceptor level above valence band (rough): {EA:.2f} eV")
print(f"Bulk holes with partial ionization: {p0/1e6:.2e} cm^-3")
print(f"Ionized fraction in bulk: {100*p0/NA:.1f} %")
print(f"Neutral acceptor fraction at surface: {neutral_surface:.1e}")
print(f"Partial ionization, n_s = N_A: {psi_NA:.3f} V")
print(f"Shift for n_s = N_A: {(psi_NA-psi)*1e3:+.1f} mV")
print(f"Partial ionization, n_s = p0: {psi_p0:.3f} V")
print(f"Shift for n_s = p0: {(psi_p0-psi)*1e3:+.1f} mV")
print(f"Lowest confined level above band edge: {levels[0]*1e3:.1f} meV")
print(f"Classical/confined sheet density: {sheet_ratio:.2f}")
print(f"Confinement shift at equal sheet density: {quantum_shift*1e3:+.1f} mV")
print(f"Hot operating temperature: {T_hot:.0f} K")
print(f"Gap slope (rough): {gap_slope*1e3:.2f} meV/K")
print(f"Intrinsic density when hot: {ni_hot/1e6:.2e} cm^-3")
print(f"Strong-inversion potential when hot: {psi_hot:.3f} V")
print(f"Breakdown field of SiC (rough): {breakdown/1e8:.1f} MV/cm")
print(f"Surface field/breakdown field: {field/breakdown:.3f}")
print(f"One-band exponent for a hypothetical full-gap barrier: {exponent:.0f}")
print(f"Electron and hole recombination lifetime (rough): {tau*1e6:.1f} microseconds")
print(f"Filling time by bulk generation: {fill_years:.1e} years")
print("every check passed")
```

Output:

```
Temperature: 300 K
Acceptor density N_A: 1.0e+17 cm^-3
Intrinsic density n_i: 1.0e-08 cm^-3
Thermal voltage: 0.025852 V
ln(N_A/n_i): 57.5646
Bulk Fermi potential phi_F: 1.4882 V
Strong-inversion potential 2 phi_F: 2.9763 V
Same from Fermi-Dirac band integrals: 2.9764 V
Bulk electron density: 1.00e-33 cm^-3
Relative hole excess over N_A: 1.0e-50
Drop of potential if n_i doubles: 35.8 mV
Relative permittivity (rough): 10.0
Electron masses in plane (rough): 0.58, 0.31 m_e
Electron mass along surface normal (rough): 0.33 m_e
Number of electron valleys: 3
Hole density-of-states mass (rough): 1.0 m_e
Conduction-band effective density: 1.83e+19 cm^-3
Valence-band effective density: 2.51e+19 cm^-3
Gap implied by n_i and masses: 3.254 eV
Surface field in SiC: 0.328 MV/cm
Depletion width, Poisson: 180.6 nm
Depletion width, simple formula: 181.4 nm
Electron sheet density, Poisson: 7.93e+09 cm^-2
Electron sheet density, simple formula: 7.88e+09 cm^-2
Electron/depletion charge ratio: 0.44 %
Potential when the two charges are equal (Boltzmann electrons): 3.128 V
Extra bending for equal charges (Boltzmann electrons), Poisson: 151.9 mV
Extra bending for equal charges (Boltzmann electrons), formula: 150.9 mV
Degeneracy shift: +0.086 mV
Acceptor level above valence band (rough): 0.20 eV
Bulk holes with partial ionization: 1.52e+16 cm^-3
Ionized fraction in bulk: 15.2 %
Neutral acceptor fraction at surface: 3.7e-49
Partial ionization, n_s = N_A: 2.928 V
Shift for n_s = N_A: -48.6 mV
Partial ionization, n_s = p0: 2.879 V
Shift for n_s = p0: -97.3 mV
Lowest confined level above band edge: 116.7 meV
Classical/confined sheet density: 9.26
Confinement shift at equal sheet density: +57.6 mV
Hot operating temperature: 450 K
Gap slope (rough): -0.33 meV/K
Intrinsic density when hot: 4.49e+01 cm^-3
Strong-inversion potential when hot: 2.741 V
Breakdown field of SiC (rough): 3.0 MV/cm
Surface field/breakdown field: 0.109
One-band exponent for a hypothetical full-gap barrier: 702
Electron and hole recombination lifetime (rough): 1.0 microseconds
Filling time by bulk generation: 2.8e+09 years
every check passed
```
